# Symmetric anisotropy versus Dzyaloshinskii–Moriya exchange in one-band superexchange: a numerical check

```python
# Result under test. Half-filled one-band Hubbard model with time-reversal-invariant hopping
#   H = -sum_bonds (c_i^+ T_ij c_j + h.c.) + U sum n_up n_dn,  T = t + i lam.sigma = tau exp(i th n.sigma/2).
# At order tau^2/U a bond gives S_i.M.S_j - J/4 with M = J R(n,-th), J = 4 tau^2/U, that is
#   J0 S_i.S_j + D.(S_i x S_j) + gam (n.S_i)(n.S_j), J0 = J cos th, D = J sin th n, gam = J(1-cos th).
# The zero-field spectrum is anisotropic only if a loop product W of the SU(2) factors is not +-1
# (tr W = 2 cos(Phi/2)). "No-Gamma" means the gam term is dropped. Delta = E(m=+-1) - E(m=0) of the
# lowest triplet of a 4-site ring. K: direct exchange -K S1.S2; b: Zeeman energy. Hartree units.
import numpy as np
from functools import reduce
from scipy.linalg import expm, null_space, eigvalsh
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants

MEV = 1e3 * physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
I2 = np.eye(2)
zax = np.array([0., 0., 1.])

def su2(th, n):
    return expm(0.5j * th * np.einsum('a,aij->ij', n, sig))
def unit(v):
    return v / np.linalg.norm(v)
def show(label, x, u=''):
    print(f"{label} = {x:.6g} {u}")
def show2(label, x):
    print(f"{label} = {x:.6g} Ha = {x * MEV:.5g} meV")

class Cluster:
    """Half-filled sector of L sites from Jordan-Wigner matrices."""
    def __init__(s, L):
        nm = 2 * L
        a = np.array([[0., 1.], [0., 0.]]); z = np.diag([1., -1.])
        c = [reduce(np.kron, [z] * p + [a] + [I2] * (nm - p - 1)) for p in range(nm)]
        occ = np.array([np.diag(x.T @ x) for x in c])
        k = np.where(occ.sum(0) == L)[0]
        s.E = np.array([[(c[p].T @ c[q])[np.ix_(k, k)] for q in range(nm)] for p in range(nm)])
        s.docc = sum(occ[2 * i, k] * occ[2 * i + 1, k] for i in range(L))
        s.P = np.where(s.docc == 0)[0]; s.Q = np.where(s.docc > 0)[0]
        s.S = [[s.bil(i, i, 0.5 * sig[x]) for x in range(3)] for i in range(L)]
        s.Sp = [[m[np.ix_(s.P, s.P)] for m in Si] for Si in s.S]
    def bil(s, i, j, T):
        return np.einsum('ab,abxy->xy', T, s.E[2 * i:2 * i + 2, 2 * j:2 * j + 2])
    def hop(s, bonds):
        V = -sum(s.bil(i, j, T) for i, j, T in bonds)
        return V + V.conj().T
    def hub(s, bonds, U):
        return s.hop(bonds) + U * np.diag(s.docc)
    def heff(s, bonds, U):
        V = s.hop(bonds)[np.ix_(s.P, s.Q)]
        return -(V / (U * s.docc[s.Q])) @ V.conj().T

dim, ring = Cluster(2), Cluster(4)

# time reversal fixes the form of T
basis = [f * np.eye(4)[k].reshape(2, 2) for k in range(4) for f in (1, 1j)]
cols = [(sig[1] @ B.conj() @ sig[1] - B).ravel() for B in basis]
ns = null_space(np.array([np.r_[x.real, x.imag] for x in cols]).T)
assert ns.shape[1] == 4
T = sum(w * B for w, B in zip(ns @ rng.normal(size=4), basis))
t_c = np.trace(T) / 2; lam_c = np.einsum('aij,ji->a', sig, T) / 2j
assert abs(t_c.imag) < 1e-12 and abs(lam_c.imag).max() < 1e-12
assert np.allclose(T.conj().T @ T, (t_c.real**2 + lam_c.real @ lam_c.real) * I2, atol=1e-12)

def bond_matrix(T, U):
    """Exchange matrix M projected out of the explicit second-order sum."""
    H = dim.heff([(0, 1, T)], U); S1, S2 = dim.Sp
    M = np.array([[4 * np.trace(H @ S1[a] @ S2[b]).real for b in range(3)] for a in range(3)])
    c0 = np.trace(H).real / 4
    rest = H - c0 * np.eye(4) - sum(M[a, b] * S1[a] @ S2[b] for a in range(3) for b in range(3))
    assert abs(rest).max() < 1e-13
    return M, c0
def dm_vector(M):
    return 0.5 * np.array([M[1, 2] - M[2, 1], M[2, 0] - M[0, 2], M[0, 1] - M[1, 0]])

# bond formulas and dimer spectrum, large random angles, any U/tau
for _ in range(6):
    th_r, n_r, ta, Ur = rng.uniform(0.2, 3.0), unit(rng.normal(size=3)), rng.uniform(.3, 1), rng.uniform(.5, 5)
    Tr = ta * su2(th_r, n_r); tr, lr = ta * np.cos(th_r / 2), ta * np.sin(th_r / 2) * n_r
    M, c0 = bond_matrix(Tr, Ur); Jr = 4 * ta**2 / Ur
    assert np.allclose(M, Jr * Rotation.from_rotvec(-th_r * n_r).as_matrix(), atol=1e-12)
    assert abs(c0 + Jr / 4) < 1e-12
    assert np.allclose(dm_vector(M), 8 * tr * lr / Ur, atol=1e-12)
    assert np.allclose((M + M.T) / 2, 4 * (tr**2 - lr @ lr) / Ur * np.eye(3) + 8 * np.outer(lr, lr) / Ur, atol=1e-12)
    r = np.sqrt(Ur**2 / 4 + 4 * ta**2)
    assert np.allclose(eigvalsh(dim.hub([(0, 1, Tr)], Ur)), [Ur / 2 - r, 0, 0, 0, Ur, Ur / 2 + r], atol=1e-12)

# loops: holonomy, hidden spin, conserved components
pairs = [(0, 1), (1, 2), (2, 3), (3, 0)]
taus = rng.uniform(0.5, 1.0, 4); Ug = 3.0
us = [su2(rng.uniform(0.5, 2.5), unit(rng.normal(size=3))) for _ in range(5)]
mk = lambda u: [(i, j, a * x) for (i, j), a, x in zip(pairs, taus, u)]
G = [I2, us[0], us[0] @ us[1], us[0] @ us[1] @ us[2]]
St = [sum(ring.bil(j, j, 0.5 * G[j].conj().T @ sig[a] @ G[j]) for j in range(4)) for a in range(3)]
def conserved(bonds):
    H = ring.hub(bonds, Ug)
    C = np.array([(H @ s - s @ H).ravel() for s in St])
    sv = np.linalg.svd(np.c_[C.real, C.imag], compute_uv=False)
    assert all(x < 1e-10 or x > 1e-2 for x in sv)
    return int((sv < 1e-10).sum())
plain = mk([I2] * 4)
closed = mk(us[:3] + [G[3].conj().T]); piflux = mk(us[:3] + [-G[3].conj().T]); generic = mk(us[:4])
sp = lambda b: eigvalsh(ring.hub(b, Ug))
assert np.allclose(sp(closed), sp(plain), atol=1e-11)
assert np.allclose(sp(piflux), sp(mk([I2, I2, I2, -I2])), atol=1e-11)
assert abs(sp(piflux) - sp(plain)).max() > 1e-2
assert np.allclose(eigvalsh(ring.heff(piflux, Ug)), eigvalsh(ring.heff(plain, Ug)), atol=1e-11)
Phi_r = 2 * np.arccos(np.trace(G[3] @ us[3]).real / 2)
assert np.allclose(sp(generic), sp(mk([I2, I2, I2, su2(Phi_r, zax)])), atol=1e-11)
assert abs(sp(generic) - sp(plain)).max() > 1e-2
ncons = [conserved(closed), conserved(piflux), conserved(generic), conserved(generic + [(0, 2, 0.7 * us[4])])]
assert ncons == [3, 3, 1, 0]

# worked example
tau, U, th, K, S = 0.01, 0.2, 0.2, 2e-4, 0.5
Tp, Tm = tau * su2(th, zax), tau * su2(-th, zax)
Mp, Mm = bond_matrix(Tp, U)[0], bond_matrix(Tm, U)[0]
J0, D, J = Mp[0, 0], dm_vector(Mp)[2], Mp[2, 2]
gam = J - J0
assert abs(J - 4 * tau**2 / U) < 1e-15 and abs(gam - (np.hypot(J0, D) - J0)) < 1e-15
assert abs(gam / (D**2 / (2 * J)) - 1) < th**2 / 2
print("inputs")
for l, x, u in [("tau", tau, "Ha"), ("U", U, "Ha"), ("theta", th, "rad"), ("K", K, "Ha"), ("S", S, "")]:
    show(l, x, u)
show("t", np.trace(Tp).real / 2, "Ha"); show("|lambda|", np.trace(sig[2] @ Tp).imag / 2, "Ha")
show2("J", J); show2("J0", J0); show2("D", D); show2("gamma", gam)
show("D^2/(2J)", D**2 / (2 * J), "Ha"); show("gamma/D", gam / D); show("D/J", D / J)

S1, S2 = dim.Sp
Hd = dim.heff([(0, 1, Tp)], U) + J / 4 * np.eye(4)
ef, et = eigvalsh(Hd), eigvalsh(Hd - gam * S1[2] @ S2[2])
assert np.allclose(ef, [-.75 * J, J / 4, J / 4, J / 4], atol=1e-15)
assert np.allclose(et, [-J0 / 4 - J / 2, J0 / 4, J0 / 4, -J0 / 4 + J / 2], atol=1e-15)
eh = eigvalsh(dim.hub([(0, 1, Tp)], U))
print("dimer spin levels, full (Ha):", " ".join(f"{x:.6e}" for x in ef))
print("dimer spin levels, no-Gamma (Ha):", " ".join(f"{x:.6e}" for x in et))
show("dimer Hubbard singlet-triplet gap", eh[1] - eh[0], "Ha")
show("dimer Hubbard triplet spread", round(eh[3] - eh[1], 13), "Ha")
show2("dimer false splitting, no-Gamma", et[3] - et[1])

# classical single bond (unit vectors, energies in units of J)
Gm = gam * np.outer(zax, zax)
for al in (0.0, 0.6, np.pi / 2):
    e1 = np.array([np.sin(al), 0, np.cos(al)])
    for M, ref in ((Mp, -1.0), (Mp - Gm, -np.hypot(J0 * np.cos(al), J * np.sin(al)) / J)):
        res = minimize(lambda v: e1 @ M @ unit(v) / J, -e1 + [.1, .2, .1], options={'gtol': 1e-8})
        assert abs(res.fun - ref) < 1e-8

# four-site ring, quantum
def levels(H, Sz):
    m = np.rint(np.diag(Sz).real).astype(int)
    sec = lambda k: eigvalsh(H[np.ix_(m == k, m == k)])
    assert abs(sec(1)[0] - sec(-1)[0]) < 1e-13
    return sec(0)[0], sec(0)[1], sec(1)[0]
Szf, Szp = sum(s[2] for s in ring.S), sum(s[2] for s in ring.Sp)
ZZ = sum(ring.Sp[i][2] @ ring.Sp[j][2] for i, j in pairs)
def rb(ta, angles):
    return [(i, j, ta * su2(x, zax)) for (i, j), x in zip(pairs, angles)]
def formula(Jx, ph):
    return (-Jx / 2 - np.sqrt(Jx**2 / 4 + 2 * (Jx * np.cos(ph))**2),
            -Jx / 2 - np.sqrt(Jx**2 / 4 + 2 * (Jx * np.sin(ph))**2), -Jx * np.cos(ph))
for ang in ([.5, -.3, .9, .7], [.02, .01, -.01, .02]):
    lv = np.array(levels(ring.heff(rb(tau, ang), U), Szp)) + J
    assert np.allclose(lv, formula(J, sum(ang) / 4), atol=1e-14)
assert abs((lv[2] - lv[1]) / (2.5 * J * (sum(ang) / 4)**2) - 1) < 1e-3
out = {}
for name, ang in (("staggered", [th, -th, th, -th]), ("uniform", [th] * 4)):
    b = rb(tau, ang); He = ring.heff(b, U) + J * np.eye(16)
    f, t_, h = levels(He, Szp), levels(He - gam * ZZ, Szp), levels(ring.hub(b, U), Szf)
    out[name] = (f[2] - f[1], t_[2] - t_[1], h[2] - h[1])
    W = reduce(np.matmul, [x[2] / tau for x in b])
    show(f"ring {name}: Phi", round(2 * np.arccos(min(1.0, np.trace(W).real / 2)), 6), "rad")
    print(f"ring {name}: Eg, E0, E+- (Ha):", " ".join(f"{x:.6e}" for x in f))
    show2(f"ring {name}: Delta full spin model", round(out[name][0], 13) + 0.0)
    show2(f"ring {name}: Delta no-Gamma", out[name][1])
    show2(f"ring {name}: Delta Hubbard", round(out[name][2], 13) + 0.0)
assert abs(out["staggered"][0]) < 1e-14 and abs(out["staggered"][2]) < 1e-13
assert abs(out["staggered"][1] + gam) < 1e-14
assert abs(out["uniform"][1] - (np.sqrt(J0**2 / 4 + 2 * D**2) - J0 / 2)) < 1e-14
show("5 J theta^2/2", 2.5 * J * th**2, "Ha"); show("2 J theta^2", 2 * J * th**2, "Ha")
show("Delta Hubbard / Delta spin model", out["uniform"][2] / out["uniform"][0])
errs = []
for x in (0.004, 0.002):
    h = levels(ring.hub(rb(x, [th] * 4), 1.0), Szf); f = formula(4 * x * x, th)
    errs.append((h[2] - h[1]) / (f[2] - f[1]) - 1)
    show(f"relative error of spin-model Delta, tau/U={x}", errs[-1])
assert abs(errs[1]) < 2e-3 and 3.8 < errs[0] / errs[1] < 4.2

# four-site ring, classical: best in-plane state against Neel state along the axis
def ecl(e, Ms):
    return sum(e[i] @ M @ e[j] for (i, j), M in zip(pairs, Ms)) / J
axis = [zax, -zax, zax, -zax]
for name, Ms, ref in (("staggered full", [Mp, Mm] * 2, 0.0), ("staggered no-Gamma", [Mp - Gm, Mm - Gm] * 2, -gam),
                      ("uniform full", [Mp] * 4, gam), ("uniform no-Gamma", [Mp - Gm] * 4, 0.0)):
    pl = min(minimize(lambda p: ecl([np.array([np.cos(q), np.sin(q), 0]) for q in p], Ms),
                      rng.uniform(0, 6.3, 4), options={'gtol': 1e-8}).fun for _ in range(12))
    an = (pl - ecl(axis, Ms)) * J / 4
    assert abs(an - ref) < 1e-8 * J
    show(f"classical plane-axis per bond, {name}", round(an * S**2, 11) + 0.0, "Ha")
best = min((minimize(lambda v: ecl([unit(w) for w in v.reshape(4, 3)], [Mp] * 4), rng.normal(size=12),
                     options={'gtol': 1e-8}) for _ in range(8)), key=lambda r: r.fun)
assert abs(best.fun + 4) < 1e-6 and min(abs(unit(w)[2]) for w in best.x.reshape(4, 3)) > 0.999

# limits of the result: direct exchange and uniform field on the dimer
ek = eigvalsh(Hd - K * sum(S1[a] @ S2[a] for a in range(3)))
assert abs(ek[2] - ek[1]) < 1e-15
assert abs(ek[3] - ek[1] - 0.5 * (abs(J * np.exp(1j * th) - K) - (J - K))) < 1e-15
show2("triplet splitting with direct exchange K", ek[3] - ek[1])
b = 1e-3 * J
e0 = lambda a, x: eigvalsh(Hd + x * (S1[a] + S2[a]))[0]
chi = [-(e0(a, b) + e0(a, -b) - 2 * e0(a, 0)) / b**2 for a in range(3)]
chi_f = 2 * np.sin(th / 2)**2 / J
assert abs(chi[0] / chi_f - 1) < 1e-4 and abs(chi[1] / chi_f - 1) < 1e-4 and abs(chi[2]) < 1e-5 * chi_f
show("chi perpendicular to n", chi[0], "1/Ha"); show("chi along n", round(chi[2], 3) + 0.0, "1/Ha")
print("conserved spin components (W=1, W=-1, one loop, two loops):", *ncons)
print("verified")
```

Running it gives:

```
inputs
tau = 0.01 Ha
U = 0.2 Ha
theta = 0.2 rad
K = 0.0002 Ha
S = 0.5 
t = 0.00995004 Ha
|lambda| = 0.000998334 Ha
J = 0.002 Ha = 54.423 meV
J0 = 0.00196013 Ha = 53.338 meV
D = 0.000397339 Ha = 10.812 meV
gamma = 3.98668e-05 Ha = 1.0848 meV
D^2/(2J) = 3.94695e-05 Ha
gamma/D = 0.100335 
D/J = 0.198669 
dimer spin levels, full (Ha): -1.500000e-03 5.000000e-04 5.000000e-04 5.000000e-04
dimer spin levels, no-Gamma (Ha): -1.490033e-03 4.900333e-04 4.900333e-04 5.099667e-04
dimer Hubbard singlet-triplet gap = 0.00198039 Ha
dimer Hubbard triplet spread = 0 Ha
dimer false splitting, no-Gamma = 1.99334e-05 Ha = 0.54242 meV
ring staggered: Phi = 0 rad
ring staggered: Eg, E0, E+- (Ha): -4.000000e-03 -2.000000e-03 -2.000000e-03
ring staggered: Delta full spin model = 0 Ha = 0 meV
ring staggered: Delta no-Gamma = -3.98668e-05 Ha = -1.0848 meV
ring staggered: Delta Hubbard = 0 Ha = 0 meV
ring uniform: Phi = 0.8 rad
ring uniform: Eg, E0, E+- (Ha): -3.946904e-03 -2.147064e-03 -1.960133e-03
ring uniform: Delta full spin model = 0.000186931 Ha = 5.0866 meV
ring uniform: Delta no-Gamma = 0.000149662 Ha = 4.0725 meV
ring uniform: Delta Hubbard = 0.000189459 Ha = 5.1555 meV
5 J theta^2/2 = 0.0002 Ha
2 J theta^2 = 0.00016 Ha
Delta Hubbard / Delta spin model = 1.01353 
relative error of spin-model Delta, tau/U=0.004 = 9.43129e-05 
relative error of spin-model Delta, tau/U=0.002 = 2.3588e-05 
classical plane-axis per bond, staggered full = 0 Ha
classical plane-axis per bond, staggered no-Gamma = -9.96671e-06 Ha
classical plane-axis per bond, uniform full = 9.96671e-06 Ha
classical plane-axis per bond, uniform no-Gamma = 0 Ha
triplet splitting with direct exchange K = 2.21211e-06 Ha = 0.060194 meV
chi perpendicular to n = 9.96672 1/Ha
chi along n = 0 1/Ha
conserved spin components (W=1, W=-1, one loop, two loops): 3 3 1 0
verified
```
